# Comment: When Heating Slows Current-Induced Breaking of Si-H Bonds: test program

```python
"""
Result under test: heating can SLOW the breaking of a Si-H bond by carriers.

The bond is a harmonic ladder, levels 0..TOP, with rates (n+1)U up and nD down.
It breaks on the upward step from TOP. The breaking rate R obeys
    1/R = sum_{k=0..TOP} 1/(k+1) sum_{m=0..k} D^m / U^(m+1)
    dlnR/dT = (M+1) dlnU/dT - M dlnD/dT,  M = mean of m over the terms above.
U = S exp(-w/theta) + gamma n,   D = S + gamma (1+n)
w: vibrational quantum, n: its Bose number, gamma: net decay rate,
S: carrier flux times cross section, theta: carrier energy scale (k times
carrier temperature). Energies in eV, rates in 1/s, temperatures in K.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 60
KB = const.k / const.e
QUANTUM, BEND, LATTICE = 0.26, 0.078, 0.026    # eV; three bends + one phonon
TOP = 9                                     # last bound level
BREAK_ENERGY = (TOP + 1) * QUANTUM          # eV
COLD_DECAY = 1 / 1.5e-9                     # 1/s
OPTICAL = 0.06                              # eV, phonon that cools carriers
PATH0 = 8.0                                 # nm, cold mean free path
FIELD = 0.2                                 # MV/cm
FLUX, SIGMA = 3e26, 1e-18                   # 1/(cm2 s), cm2
COOL, WARM = 300.0, 400.0                   # K
CUTOFF = 1.0                                # eV, drain-voltage energy limit


def bose(energy, temp):
    return 1 / np.expm1(energy / (KB * temp))


def net_decay(temp):
    b, a = bose(BEND, temp), bose(LATTICE, temp)
    return COLD_DECAY * ((1 + b)**3 * (1 + a) - b**3 * a)


def path_energy(field):
    """Energy in eV gained along the cold mean free path (field in MV/cm)."""
    return field * 1e8 * PATH0 * 1e-9


def carrier_theta(temp, field=FIELD):
    t = np.tanh(OPTICAL / (2 * KB * temp))
    gain = (path_energy(field) * t)**2 / 3

    def balance(theta):
        y = OPTICAL / theta
        return gain / theta**2 - t * np.sinh(y) + np.cosh(y) - 1
    return brentq(balance, KB * temp, 5.0, xtol=1e-15, rtol=1e-13)


def step_rates(t_occ, t_life, t_carrier, flux=FLUX):
    """U and D with separate temperatures for the three effects."""
    gamma, n = net_decay(t_life), bose(QUANTUM, t_occ)
    s = flux * SIGMA
    up = s * np.exp(-QUANTUM / carrier_theta(t_carrier)) + gamma * n
    return up, s + gamma * (1 + n)


def breaking_rate(up, down, top=TOP):
    q = down / up
    total = sum(sum(q**m for m in range(k + 1)) / (k + 1)
                for k in range(top + 1))
    return up / total


def mean_power(up, down):
    """M: mean power of D over the terms of the passage-time sum."""
    q = down / up
    weight = np.array([q**m * sum(1 / (k + 1) for k in range(m, TOP + 1))
                       for m in range(TOP + 1)])
    return float(np.arange(TOP + 1) @ weight / weight.sum())


def rate_at(temp, flux=FLUX):
    return breaking_rate(*step_rates(temp, temp, temp, flux))


def loss_matrix(ups, downs, exits):
    size = len(ups)
    a = mp.matrix(size, size)
    for i in range(size):
        a[i, i] = mp.mpf(ups[i]) + mp.mpf(downs[i]) + mp.mpf(exits[i])
        if i + 1 < size:
            a[i, i + 1] = -mp.mpf(ups[i])
        if i > 0:
            a[i, i - 1] = -mp.mpf(downs[i])
    return a


def solved_rate(ups, downs, exits=None):
    """Inverse mean rupture time from the linear equations of the ladder."""
    exits = [0.0] * len(ups) if exits is None else exits
    a = loss_matrix(ups, downs, exits)
    return float(1 / mp.lu_solve(a, mp.ones(len(ups), 1))[0])


def harmonic_lists(up, down):
    return ([(i + 1) * up for i in range(TOP + 1)],
            [i * down for i in range(TOP + 1)])


# --- Bath rates from explicit thermal sums over boson numbers
for temp in (COOL, WARM):
    m = np.arange(4000.0)
    pb = np.exp(-m * BEND / (KB * temp))
    pa = np.exp(-m * LATTICE / (KB * temp))
    pb, pa = pb / pb.sum(), pa / pa.sum()
    down_sum = pb @ ((m + 1) * (m + 2) * (m + 3)) / 6 * (pa @ (m + 1))
    up_sum = pb @ (m * (m - 1) * (m - 2)) / 6 * (pa @ m)
    g, n = net_decay(temp) / COLD_DECAY, bose(QUANTUM, temp)
    assert abs(down_sum / (g * (1 + n)) - 1) < 1e-9
    assert abs(up_sum / (g * n) - 1) < 1e-9

# --- Carrier excitation by quadrature over the flux distribution
for temp in (COOL, WARM):
    th = carrier_theta(temp)
    excite = quad(lambda e: (1 - QUANTUM / e) * e * np.exp(-e / th) / th**2,
                  QUANTUM, QUANTUM + 40 * th, epsabs=1e-13)[0]
    assert abs(excite / np.exp(-QUANTUM / th) - 1) < 1e-8


# --- Carrier energy scale from a balance on an energy grid
def grid_occupation(temp, parabolic):
    cells, size = 30, 900
    h = OPTICAL / cells
    e = (np.arange(size) + 0.5) * h
    t = np.tanh(OPTICAL / (2 * KB * temp))
    a = np.zeros((size, size))
    i = np.arange(size - 1)
    hop = (path_energy(FIELD) * t)**2 / (3 * h**2) * np.ones(size - 1)
    lo = np.arange(size - cells)
    hi = lo + cells
    weight = np.ones(size - cells)
    if parabolic:
        hop = hop * (e[:-1] + h / 2)
        weight = np.sqrt(e[lo] * e[hi])
    a[i + 1, i] += hop
    a[i, i] -= hop
    a[i, i + 1] += hop
    a[i + 1, i + 1] -= hop
    emit, absorb = weight * (1 + t) / 2, weight * (1 - t) / 2
    a[lo, hi] += emit
    a[hi, hi] -= emit
    a[hi, lo] += absorb
    a[lo, lo] -= absorb
    a[0] = 1.0
    rhs = np.zeros(size)
    rhs[0] = 1.0
    return e, np.linalg.solve(a, rhs)


for temp in (COOL, WARM):
    e, f = grid_occupation(temp, False)
    i1, i2 = np.searchsorted(e, [0.4, 1.0])
    theta_grid = (e[i2] - e[i1]) / np.log(f[i1] / f[i2])
    assert abs(theta_grid / carrier_theta(temp) - 1) < 2e-3

# --- Field above which heating lowers theta in the diffusion balance
# (only formal: the energy gained per free path exceeds theta there, so this
# is not a reliable threshold for real carriers)
field_turn = brentq(lambda x: carrier_theta(COOL + 1, x)
                    - carrier_theta(COOL - 1, x), 0.02, 0.3)
theta_turn = carrier_theta(COOL, field_turn)
lhs = np.tanh(OPTICAL / (2 * KB * COOL))
assert abs(lhs / (2 * np.tanh(OPTICAL / (2 * theta_turn))) - 1) < 1e-3
assert carrier_theta(WARM) < carrier_theta(COOL)

# --- Passage-time formula, slowest decay mode and temperature slope
for flux in (FLUX, 1e24):
    u, d = step_rates(COOL, COOL, COOL, flux)
    ups, downs = harmonic_lists(u, d)
    assert abs(solved_rate(ups, downs) / breaking_rate(u, d) - 1) < 1e-10
    dt = 0.2
    pair = [step_rates(x, x, x, flux) for x in (COOL - dt, COOL + dt)]
    slope_u = np.log(pair[1][0] / pair[0][0]) / (2 * dt)
    slope_d = np.log(pair[1][1] / pair[0][1]) / (2 * dt)
    big_m = mean_power(u, d)
    slope_formula = (big_m + 1) * slope_u - big_m * slope_d
    solved = [solved_rate(*harmonic_lists(*p)) for p in pair]
    slope_solved = np.log(solved[1] / solved[0]) / (2 * dt)
    assert abs(slope_formula - slope_solved) < 1e-3 * abs(slope_solved)
    if flux == FLUX:
        slope_work, m_work = slope_solved, big_m
        slope_u_work, slope_d_work = slope_u, slope_d
        modes = mp.eig(loss_matrix(ups, downs, [0.0] * (TOP + 1)),
                       left=False, right=False)
        slowest = float(min(mp.re(x) for x in modes))
        assert abs(slowest / breaking_rate(u, d) - 1) < 1e-6

# --- Flux above which a shorter lifetime alone slows breaking
th_cool, n_cool, g_cool = (carrier_theta(COOL), bose(QUANTUM, COOL),
                           net_decay(COOL))


def rates_for_decay(gamma, flux):
    s = flux * SIGMA
    return (s * np.exp(-QUANTUM / th_cool) + gamma * n_cool,
            s + gamma * (1 + n_cool))


def decay_effect(log_flux):
    r = [breaking_rate(*rates_for_decay(g_cool * x, 10**log_flux))
         for x in (1 - 1e-4, 1 + 1e-4)]
    return np.log(r[1] / r[0])


flux_life = 10**brentq(decay_effect, 20, np.log10(FLUX))
u, d = rates_for_decay(g_cool, flux_life)
limit = (1 + 1 / mean_power(u, d)) * np.exp(-QUANTUM / (KB * COOL))
assert abs((u / d) / limit - 1) < 1e-4

# --- One effect at a time, then all together
r_cool, r_warm = rate_at(COOL), rate_at(WARM)
only_occ = breaking_rate(*step_rates(WARM, COOL, COOL)) / r_cool
only_life = breaking_rate(*step_rates(COOL, WARM, COOL)) / r_cool
only_carr = breaking_rate(*step_rates(COOL, COOL, WARM)) / r_cool
assert only_occ > 1 and only_life < 1 and only_carr < 1
assert r_warm < r_cool

# --- Reversal at low flux and at high temperature
flux_turn = 10**brentq(lambda x: np.log(rate_at(WARM, 10**x)
                                        / rate_at(COOL, 10**x)),
                       22, np.log10(FLUX))
assert rate_at(WARM, flux_turn / 3) > rate_at(COOL, flux_turn / 3)
assert rate_at(WARM, flux_turn * 3) < rate_at(COOL, flux_turn * 3)
t_slow = minimize_scalar(lambda x: np.log(rate_at(x)), bounds=(250, 900),
                         method="bounded").x
assert rate_at(t_slow) < min(rate_at(t_slow - 50), rate_at(t_slow + 50))


# --- Sizes of neglected effects
def parabolic_rate(temp):
    e, f = grid_occupation(temp, True)
    shift = int(round(QUANTUM / (e[1] - e[0])))
    ratio = (e[:-shift] @ f[shift:]) / (e @ f)
    s, g, n = FLUX * SIGMA, net_decay(temp), bose(QUANTUM, temp)
    return breaking_rate(s * ratio + g * n, s + g * (1 + n)), ratio


def cutoff_rate(temp, direct):
    """Carriers end at CUTOFF; direct=1 adds one-carrier rupture.

    Its cross section is SIGMA at all energies above the rupture threshold.
    """
    th = carrier_theta(temp)
    s, g, n = FLUX * SIGMA, net_decay(temp), bose(QUANTUM, temp)
    norm = quad(lambda e: e * np.exp(-e / th), 0, CUTOFF)[0]
    up = s * quad(lambda e: (e - QUANTUM) * np.exp(-e / th),
                  QUANTUM, CUTOFF)[0] / norm + g * n
    exits = []
    for level in range(TOP + 1):
        need = BREAK_ENERGY - level * QUANTUM
        part = 0.0
        if need < CUTOFF:
            part = quad(lambda e: e * np.exp(-e / th), need, CUTOFF)[0] / norm
        exits.append(direct * s * part)
    return solved_rate(*harmonic_lists(up, s + g * (1 + n)), exits)


def morse_ladder():
    """Spacings of a Morse well with the same first quantum and depth."""
    chi = brentq(lambda c: (QUANTUM + c)**2 / (4 * c) - BREAK_ENERGY,
                 1e-4, 0.1)
    last = int(np.floor((QUANTUM + chi) / (2 * chi)))
    gaps = [QUANTUM - 2 * chi * i for i in range(last)]
    return gaps + [BREAK_ENERGY - sum(gaps)]


def morse_rate(temp):
    th, s = carrier_theta(temp), FLUX * SIGMA
    bath = net_decay(temp) * (1 + bose(QUANTUM, temp))
    gaps = morse_ladder()
    ups = [(i + 1) * (s * np.exp(-x / th) + bath * np.exp(-x / (KB * temp)))
           for i, x in enumerate(gaps)]
    return solved_rate(ups, [i * (s + bath) for i in range(len(gaps))])


par_cool, par_warm = parabolic_rate(COOL), parabolic_rate(WARM)
cut_cool, cut_warm = cutoff_rate(COOL, 0), cutoff_rate(WARM, 0)
dir_cool, dir_warm = cutoff_rate(COOL, 1), cutoff_rate(WARM, 1)
mor_cool, mor_warm = morse_rate(COOL), morse_rate(WARM)
short = [breaking_rate(*step_rates(x, x, x), TOP - 1) for x in (COOL, WARM)]
speed = np.sqrt(8 * th_cool * const.e / (np.pi * 0.26 * const.m_e))
density = FLUX * 1e4 / speed
states = 2 * (1.08 * const.m_e * th_cool * const.e
              / (2 * np.pi * const.hbar**2))**1.5
gain_length = 1.5 * th_cool / (FIELD * 1e8) * 1e9

print(f"Stretch, bend, lattice quanta: {QUANTUM}, {BEND}, {LATTICE} eV")
print(f"Top level {TOP}; rupture energy {BREAK_ENERGY:.2f} eV")
print(f"Cold lifetime {1e9 / COLD_DECAY:.2f} ns")
print(f"Optical phonon {OPTICAL} eV; cold free path {PATH0} nm")
print(f"Field {FIELD} MV/cm; flux {FLUX:.1e} /cm2/s; sigma {SIGMA:.0e} cm2")
print(f"Carrier downward rate S {FLUX * SIGMA:.2e} 1/s")
for temp in (COOL, WARM):
    u, d = step_rates(temp, temp, temp)
    th, g, n = carrier_theta(temp), net_decay(temp), bose(QUANTUM, temp)
    r = rate_at(temp)
    print(f"--- Lattice at {temp:.0f} K")
    print(f"Lifetime {1e9 / g:.3f} ns; Bose number {n:.3e}")
    print(f"theta {th:.4f} eV; carrier temperature {th / KB:.0f} K")
    print(f"Carrier factor exp(-w/theta) {np.exp(-QUANTUM / th):.4f}")
    print(f"Upward rates: carriers {u - g * n:.3e}, bath {g * n:.3e} 1/s")
    print(f"U {u:.3e} 1/s; D {d:.3e} 1/s; U/D {u / d:.5f}")
    print(f"Breaking rate {r:.3e} 1/s; mean time {1 / r / 3600:.3g} h")
    print(f"Leading formula {(TOP + 1) * u * (u / d)**TOP:.3e} 1/s")
print("--- Rate factors, 300 to 400 K")
print(f"Occupation only {only_occ:.4f}")
print(f"Lifetime only {only_life:.4f}")
print(f"Carriers only {only_carr:.4f}")
print(f"All together {r_warm / r_cool:.5f}; slowing {r_cool / r_warm:.1f} x")
print(f"At 300 K: M {m_work:.4f}; dlnR/dT {slope_work:.5f} 1/K")
print(f"dlnU/dT {slope_u_work:.3e}; dlnD/dT {slope_d_work:.3e} 1/K")
print("--- Where the trends reverse")
print(f"Formal cooling onset of diffusion balance (outside its valid range), 300 K: field {field_turn:.4f} MV/cm")
print(f"theta there {theta_turn:.4f} eV = {theta_turn / (KB * COOL):.3f} kT")
print(f"Lifetime effect reverses, 300 K: flux {flux_life:.2e} /cm2/s")
print(f"Equal rates at 300 and 400 K: flux {flux_turn:.2e} /cm2/s")
print(f"Rate at that flux {rate_at(COOL, flux_turn):.2e} 1/s")
print(f"Slowest breaking at {t_slow:.0f} K, rate {rate_at(t_slow):.2e} 1/s")
print(f"No carriers: {rate_at(COOL, 0):.1e}, {rate_at(WARM, 0):.1e} 1/s")
print("--- Neglected effects: rate at 300 K, factor to 400 K")
print(f"Parabolic band: {par_cool[0]:.2e} 1/s, {par_warm[0] / par_cool[0]:.4f}")
print(f"Its carrier factors: {par_cool[1]:.4f}, {par_warm[1]:.4f}")
print(f"{CUTOFF} eV cutoff: {cut_cool:.2e} 1/s, {cut_warm / cut_cool:.4f}")
print(f"Plus direct rupture, constant sigma above threshold: {dir_cool:.2e} 1/s, {dir_warm / dir_cool:.4f}")
print(f"Morse, {len(morse_ladder())} levels: {mor_cool:.2e} 1/s, "
      f"{mor_warm / mor_cool:.4f}")
print(f"One level fewer: {short[0]:.2e} 1/s, {short[1] / short[0]:.4f}")
print(f"Carrier density {density * 1e-6:.2e} /cm3; "
      f"degeneracy n/Nc {density / states:.4f}")
print(f"Length to gain mean carrier energy without phonon losses {gain_length:.1f} nm")
print("verified")
```

Output:

```
Stretch, bend, lattice quanta: 0.26, 0.078, 0.026 eV
Top level 9; rupture energy 2.60 eV
Cold lifetime 1.50 ns
Optical phonon 0.06 eV; cold free path 8.0 nm
Field 0.2 MV/cm; flux 3.0e+26 /cm2/s; sigma 1e-18 cm2
Carrier downward rate S 3.00e+08 1/s
--- Lattice at 300 K
Lifetime 0.818 ns; Bose number 4.288e-05
theta 0.1498 eV; carrier temperature 1738 K
Carrier factor exp(-w/theta) 0.1762
Upward rates: carriers 5.287e+07, bath 5.239e+04 1/s
U 5.292e+07 1/s; D 1.522e+09 1/s; U/D 0.03477
Breaking rate 3.652e-05 1/s; mean time 7.61 h
Leading formula 3.935e-05 1/s
--- Lattice at 400 K
Lifetime 0.572 ns; Bose number 5.301e-04
theta 0.1388 eV; carrier temperature 1611 K
Carrier factor exp(-w/theta) 0.1537
Upward rates: carriers 4.612e+07, bath 9.273e+05 1/s
U 4.705e+07 1/s; D 2.050e+09 1/s; U/D 0.02295
Breaking rate 7.905e-07 1/s; mean time 351 h
Leading formula 8.302e-07 1/s
--- Rate factors, 300 to 400 K
Occupation only 1.1135
Lifetime only 0.0704
Carriers only 0.2578
All together 0.02165; slowing 46.2 x
At 300 K: M 8.9237; dlnR/dT -0.03897 1/K
dlnU/dT -1.410e-03; dlnD/dT 2.799e-03 1/K
--- Where the trends reverse
Formal cooling onset of diffusion balance (outside its valid range), 300 K: field 0.1154 MV/cm
theta there 0.0688 eV = 2.660 kT
Lifetime effect reverses, 300 K: flux 3.30e+22 /cm2/s
Equal rates at 300 and 400 K: flux 9.58e+24 /cm2/s
Rate at that flux 3.90e-19 1/s
Slowest breaking at 554 K, rate 3.43e-08 1/s
No carriers: 2.6e-34, 3.0e-23 1/s
--- Neglected effects: rate at 300 K, factor to 400 K
Parabolic band: 4.44e-05 1/s, 0.0221
Its carrier factors: 0.1798, 0.1572
1.0 eV cutoff: 2.61e-05 1/s, 0.0237
Plus direct rupture, constant sigma above threshold: 4.40e-04 1/s, 0.0402
Morse, 20 levels: 1.14e-09 1/s, 0.1008
One level fewer: 9.45e-04 1/s, 0.0328
Carrier density 5.91e+18 /cm3; degeneracy n/Nc 0.0150
Length to gain mean carrier energy without phonon losses 11.2 nm
verified
```
